# Why Converged Energies Do Not Certify Forces in Relaxed Hafnia Structures

**Result.** Let $\delta$ measure how far trial Kohn-Sham orbitals are from self-consistency. To leading order, the energy error and the error of the force along an ionic coordinate $R$ are

$$
\Delta E=\tfrac12\,\delta^{T}K\delta ,\qquad \delta F=x_0'^{\,T}K\delta ,\qquad |\delta F|\le\sqrt{2\,\Delta E\,\Delta k}. \tag{1}
$$

Here $K$ is the energy Hessian in the orbital variables, $x_0'$ is the rate at which the self-consistent orbitals change with $R$, and $\Delta k$ is the amount by which this electronic response softens the force constant. Reducing the energy error a hundredfold lowers the guaranteed limit on the force error only tenfold. A sufficiently small, known energy error does certify a force, but the required size is set by the square of the force tolerance, and the energy change between cycles is not the energy error.

## Energy: why the linear term is absent

Take doubly occupied real orbitals $\psi_i$, a gap to the empty orbitals $\psi_a$, a semilocal functional, a fixed cell, and a basis that does not move with the ions, such as plane waves. The energy is

$$
E=2\sum_i\langle\psi_i|\hat T|\psi_i\rangle+\int n\,v_R+E_{\rm Hxc}[n]+E_{\rm ion}(R),\qquad n=2\sum_i\psi_i^2 ,
$$

where $v_R$ is the ionic potential, $E_{\rm Hxc}$ the Hartree plus exchange-correlation energy, and $E_{\rm ion}$ the ion-ion energy. Energy and force are evaluated with the same trial orbitals. Functionals built from an input density are not covered here.

Mix empty orbitals into the occupied ones with small coefficients $x_{ai}$. Orthonormality is kept to second order by the choice

$$
\psi_i\to\psi_i+\sum_a x_{ai}\psi_a-\tfrac12\sum_j (x^Tx)_{ij}\,\psi_j .
$$

The first-order density change is $\delta n=4\sum_{ai}x_{ai}\psi_a\psi_i$: one factor 2 comes from spin and one from squaring the orbital. The first-order energy change is

$$
E^{(1)}=4\sum_{ai}x_{ai}\langle\psi_a|\hat h|\psi_i\rangle ,
$$

with $\hat h$ the Kohn-Sham Hamiltonian. At self-consistency the $\psi$ are eigenfunctions of $\hat h$, so each matrix element between an occupied and an empty orbital is zero and $E^{(1)}$ vanishes.

At second order, the mixing term contributes $2\sum x_{ai}^2\varepsilon_a$ and the normalization term $-2\sum x_{ai}^2\varepsilon_i$. The curvature of $E_{\rm Hxc}$ adds its own part:

$$
\Delta E=2\sum_{ai}(\varepsilon_a-\varepsilon_i)x_{ai}^2+\tfrac12\iint\delta n(\mathbf r)\,f_{\rm Hxc}(\mathbf r,\mathbf r')\,\delta n(\mathbf r')\equiv\tfrac12x^TKx ,
$$

where $f_{\rm Hxc}$ is the second functional derivative of $E_{\rm Hxc}$. If the solution is a true minimum, $K$ is positive definite and $\Delta E>0$. At a saddle point in orbital space $\Delta E$ can have either sign, and the bound in (1) fails.

## Force: where the linear term comes from

The Hellmann-Feynman force is the derivative of $E$ at fixed orbitals:

$$
F=-\frac{\partial E}{\partial R}\bigg|_x=-\int n\,\frac{\partial v_R}{\partial R}-\frac{dE_{\rm ion}}{dR}.
$$

For a nonlocal pseudopotential, the integral becomes the expectation value of the differentiated operator. The force is linear in the density, so a density error gives $\delta F=-\int\delta n\,\partial v_R/\partial R$. No stationarity condition removes this term.

This may look contradictory, since the force is the slope of an energy whose error is of second order. The chain rule resolves it. Write subscripts for partial derivatives and let the trial orbitals follow $x(R)=x_0(R)+\delta$ with constant $\delta$. The slope of their energy is

$$
\frac{d}{dR}E(R,x(R))=E_R+E_x\cdot x_0' .
$$

The left side differs from the true slope by $\tfrac12\delta^TK'\delta$, which is second order. The force formula, however, returns $-E_R$ and omits $E_x\cdot x_0'$. At self-consistency $E_x=0$ and the omission is harmless; this is the Hellmann-Feynman theorem. At the trial state $E_x=K\delta$, and the omitted term is first order. Solving for the force,

$$
F=-E_R=-\frac{dE}{dR}+x_0'^{\,T}K\delta ,
$$

which gives the second relation in (1). The energy curve is nearly right, but the reported force is not its slope.

The linear term vanishes when $x_0'^{\,T}K\delta=0$. Symmetry can enforce this. In a centrosymmetric parent structure, a density error that keeps the inversion centre exerts no force along a polar displacement, because the integrand is odd. The polar phase lacks this protection.

## The bound and its worst case

The stationarity condition $E_x(R,x_0(R))=0$ holds at every $R$. Differentiating it gives $E_{xR}+Kx_0'=0$. The true force constant follows by differentiating $dE/dR=E_R(R,x_0(R))$:

$$
k=E_{RR}+E_{Rx}x_0'=k_{\rm frozen}-x_0'^{\,T}Kx_0' .
$$

Here $k_{\rm frozen}=E_{RR}$ is the stiffness with frozen orbitals, so $\Delta k=k_{\rm frozen}-k=x_0'^{\,T}Kx_0'$. Because $K$ is positive definite, the Cauchy-Schwarz inequality applies with $K$ as metric:

$$
(x_0'^{\,T}K\delta)^2\le(x_0'^{\,T}Kx_0')(\delta^TK\delta)=\Delta k\cdot2\Delta E .
$$

Equality holds when $\delta$ is parallel to $x_0'$. That is the error made when an ion has moved by $d$ and the orbitals still belong to its old position: $\delta=-x_0'd$. Then

$$
\Delta E=\tfrac12\Delta k\,d^2,\qquad \delta F=-\Delta k\,d . \tag{2}
$$

The minus sign means that the lagging electrons pull the ion back. Converged orbitals reused unchanged from the previous relaxation step start with this worst-case error in the force along that step, and the self-consistency cycles must remove it.

These relations were tested in a one-dimensional periodic Kohn-Sham model in a fixed basis, with two unequal ions and a spring standing for the rest of a lattice. For a charge-sloshing error, the measured orders were 2.000 for the energy and 0.998 for the force. The softening $k_{\rm frozen}-k$ and the independently evaluated $x_0'^{\,T}Kx_0'$ were both 0.49708 hartree/bohr². At orbital error $10^{-3}$ the force error was $5.1\times10^{-5}$ hartree/bohr, while the bound is $\sqrt{2(2.317\times10^{-6})(0.497)}=1.5\times10^{-3}$ hartree/bohr. The bound is a guarantee, not an estimate of the typical error.

## What happens to the relaxed structure

Near the minimum the true force is $-ku$, where $u$ is the displacement from it. A relaxation that uses the faulty force stops where $-ku+\delta F=0$, so

$$
u=\frac{\delta F}{k},\qquad E_{\rm excess}=\tfrac12ku^2=\frac{\delta F^2}{2k}\le\frac{\Delta k}{k}\,\Delta E . \tag{3}
$$

The excess is the true energy of the false minimum above the real one. It is again second order in $\delta$, so the final energy gives little warning. A soft mode, with small $k$, amplifies both the displacement and the excess. In the model, the false minimum was shifted by $-2.234\times10^{-5}$ bohr, and $\delta F/k$ gives the same value to these digits.

## How large: a hafnium-oxygen bond

The numbers below are for an isolated HfO₂ molecule with the PBE functional, the def2-SVP basis and an effective core potential on Hf. Both bonds are 1.80 Å and the angle is 107°. One oxygen moves along its bond while the other atoms stay fixed.

The basis functions here move with the atoms. The derivation still applies if $x$ labels the orbital coefficients: these are held fixed while the atom moves, and the occupied orbitals are re-orthonormalized among themselves. Orthonormalizing the whole basis instead would define a different force away from self-consistency, with a different $\Delta k$. The derivative at fixed $x$ is then the Hellmann-Feynman force plus the Pulay terms from the moving basis. It is evaluated here from energies at two displaced positions. Programs usually build the Pulay terms from orbital energies, which assumes self-consistency, so the force they print before convergence can differ from this derivative. At self-consistency this force was −0.028 eV/Å, against −0.029 eV/Å from the slope of converged energies and −0.030 eV/Å from the analytic gradient. The bond length is thus close to its relaxed value; the force on the angle was not examined.

On the coarse integration grid used here, the force constants are $k=37.9$ eV/Å² and $k_{\rm frozen}=75.4$ eV/Å², so $\Delta k=37.5$ eV/Å². A finer grid raises both constants by about 0.1 eV/Å² or less and leaves $\Delta k$ at 37.5 eV/Å². The larger def2-TZVP basis gives $k=37.2$, $k_{\rm frozen}=73.2$ and $\Delta k=36.0$ eV/Å², so $\Delta k$ is uncertain by a few percent. For orbitals lagging by 0.005 Å, equation (2) gives

$$
\Delta E=\tfrac12(37.5)(0.005)^2=4.7\times10^{-4}\ \text{eV},\qquad |\delta F|=(37.5)(0.005)=0.187\ \text{eV/Å}.
$$

Direct evaluation gave $4.68\times10^{-4}$ eV and 0.187 eV/Å. An energy error below half a millielectronvolt thus accompanies a force error nearly twenty times a tolerance of 0.01 eV/Å. Increasing the lag fourfold, to 0.020 Å, multiplied the energy error by 16.0 and the force error by 3.97.

An ordinary self-consistency run at fixed geometry, started from a superposition of atomic densities, shows a less regular pattern:

| Cycle | Energy error (eV) | Last energy change (eV) | Force error (eV/Å) | Bound (eV/Å) |
|---|---|---|---|---|
| 7 | 7.7×10⁻³ | 3.5×10⁻² | 0.075 | 0.76 |
| 8 | 4.3×10⁻³ | 3.4×10⁻³ | 0.0081 | 0.57 |
| 9 | 2.4×10⁻⁵ | 4.3×10⁻³ | 0.0045 | 0.043 |

From cycle 8 to cycle 9 the energy error fell by a factor of 178 and the force error by 1.8. Between cycles 7 and 8 the force improved more than the energy. The direction of $\delta$ changes from cycle to cycle, and with it the fraction of the bound that is realized. At cycle 8 the last energy change was also smaller than the remaining energy error, so a stopping rule based on the change would have been optimistic. The entries describe this one run and are not converged properties of the molecule. On a finer grid the stall at cycle 8 is absent: the energy error there is $4\times10^{-5}$ eV, far below the last change of $5.5\times10^{-3}$ eV, and from cycle 7 to 8 the energy error falls about 135-fold while the force error falls about 8-fold. In both runs the force error stays within the bound, and the last change differs from the energy error.

Solving the bound for the energy gives the accuracy that guarantees a force tolerance $f$:

$$
\Delta E\le\frac{f^2}{2\Delta k}. \tag{4}
$$

For this bond and basis, and for the force as defined above, with $f=0.01$ eV/Å this is $10^{-4}/75.0=1.3\times10^{-6}$ eV; for $f=0.001$ eV/Å it is $1.3\times10^{-8}$ eV. The second value is about $2.5\times10^{-12}$ of the total energy, −5394.5 eV. Conversely, an energy error of $10^{-5}$ eV permits a force error of up to $\sqrt{2(10^{-5})(37.5)}=0.027$ eV/Å. On this stiff bond that shifts the minimum by at most $0.027/37.9=0.0007$ Å.

## From the molecule to a polar crystal

Ferroelectric hafnia is governed by oxygen displacements much softer than a bond stretch. For a rough estimate, take a mode stiffness of 2 eV/Å², an effective charge of 2.5 $e$ on one polar oxygen per formula unit, and a volume of 33 Å³ per formula unit. These are rough typical values. The molecular $\Delta k$ is borrowed, so the estimate refers to atom-following basis functions and not to plane waves. The energy error is $10^{-5}$ eV per formula unit. In the worst case,

$$
u=\frac{0.0274}{2.0}=0.0137\ \text{Å},\qquad \delta P=\frac{2.5\,e\times0.0137\ \text{Å}}{33\ \text{Å}^3}=1.7\ \mu\text{C/cm}^2 .
$$

The energy excess is $1.9\times10^{-4}$ eV, nineteen times the self-consistency error that caused it, as (3) predicts from $\Delta k/k=37.5/2$. With this $\Delta k$ it is still small beside the differences between hafnia polymorphs, which are typically tens of meV per formula unit or more.

Remanent polarizations of hafnia films are roughly 20 μC/cm², so with the borrowed $\Delta k$ the worst-case error would be several percent of the signal. Real films depart from the single-domain crystal assumed here. If the polar axes of the grains are spread uniformly over the hemisphere around the field, the mean cosine is 1/2, and both the polarization and its error are halved, to about 0.8 μC/cm² for the latter. The estimate also scales as $1/k$: a mode twice as soft doubles it. If $10^{-5}$ eV is instead the error of a whole cell of four formula units moving in step, each unit carries a quarter of it and the displacement halves.

The borrowed $\Delta k$ is the weakest part of the estimate, because it depends on what "frozen" means. In a plane-wave basis a moving ion leaves its whole electron cloud behind, so $x_0'$ includes the transport of that cloud. For oxygen, $\Delta k$ can then be larger by orders of magnitude than with atom-following functions: for a free oxygen atom with its orbitals held fixed in space, three Gaussian-type pseudopotentials give about $9\times10^{3}$ to $2.3\times10^{4}$ eV/Å², and the value depends on the pseudopotential. The worst-case displacement and polarization error grow as $\sqrt{\Delta k}$: a hundredfold larger $\Delta k$ raises both tenfold, and makes the energy threshold in (4) a hundred times stricter. The worst-case energy excess grows in proportion to $\Delta k$, so it would then reach 19 meV and no longer be small beside the polymorph differences. The numbers above therefore set no limit for a plane-wave calculation. There, $\Delta k$ must be computed in the basis actually used, or the forces must be converged directly.

Other errors can be larger. In the molecule, replacing PBE by LDA shifts the bond by about −0.017 Å in harmonic estimate, and an oxygen vibrating alone, with the other atoms held fixed, moves by 0.037 Å (root mean square) along the bond at 300 K. In the harmonic approximation this motion leaves the mean position unchanged. The functional's bias is a reproducible property of the chosen theory, whereas the self-consistency error depends on the starting orbitals and the stopping point. Going from def2-SVP to def2-TZVP changes the force at 1.80 Å from −0.03 to −0.17 eV/Å, which shifts the bond by about −0.004 Å; larger bases were not tried.

## What to do about it

**Converge a first-order quantity.** With $g=E_x=K\delta$, whose elements are $4\langle\psi_a|\hat h|\psi_i\rangle$ for the trial orbitals, the force error is $\delta F=x_0'\cdot g$. It is therefore linear in the orbital residual. Tightening the residual tenfold lowers the limit $|x_0'||g|$ tenfold.

**Watch the forces themselves.** At the final geometry, continue the cycles and record the force. If successive changes shrink by a steady factor $q<1$, the changes still to come sum to $q/(1-q)$ times the last one. This estimate needs steady convergence, which the run in the table does not show; in such a case, continue until the force changes stay well below the tolerance over several cycles. This is a practical check, not a guarantee, because slow convergence also produces small changes.

**Set energy thresholds from the force.** For plane waves with norm-conserving pseudopotentials, obtain $k_{\rm frozen}$ from forces at two slightly displaced positions with the orbitals held fixed, and $k$ from the same positions with converged orbitals. With basis functions that move with the atoms, printed forces at fixed orbitals can give a badly wrong $k_{\rm frozen}$, because their Pulay terms usually assume self-consistency. Take it instead from the second difference of the energies of the fixed, re-orthonormalized orbitals, as was done for the molecule. Equation (4) then gives the threshold for that coordinate. With a moving basis, it limits the error of the force defined by those same fixed-orbital energies, not necessarily that of the force printed before convergence. Apply the threshold to the softest polar mode as well as to bond stretches, with $f=k\,u_{\rm tol}$ chosen from the displacement $u_{\rm tol}$ that the polarization can tolerate.

**Recheck the final structure.** Recompute its forces from a fresh starting density with a tight residual. This removes the lag inherited from the relaxation path. If the forces then exceed the tolerance, the structure was not relaxed, however steady its energy was.

Metals, and small-gap defect states treated with fractional occupations, need a free-energy functional, to which the formulas above do not apply as written. The values for the model and for the molecule with the coarse grid and def2-SVP are in the numerical output below.

## Numbers as computed

```
MODEL (1D, hartree atomic units)
relaxed R = 3.11376 bohr, gap = 0.4536 hartree
force at R+0.3: Hellmann-Feynman -0.6709482, -dE/dR -0.6709481 Ha/bohr
orbital error 1e-02: dE = 2.3150e-04 Ha, dF = -5.0602e-04 Ha/bohr
orbital error 1e-03: dE = 2.3174e-06 Ha, dF = -5.0858e-05 Ha/bohr
measured orders: energy 2.000, force 0.998
dF/error: direct -0.050886, x0'.K.X -0.050886 Ha/bohr
k = 2.27620, k_frozen = 2.77327 Ha/bohr^2
k_frozen-k = 0.49708, x0'.K.x0' = 0.49708 Ha/bohr^2
false minimum shift -2.2343e-05, dF/k -2.2344e-05 bohr
its true energy excess 5.6815e-10, dF^2/2k 5.6818e-10 Ha
HfO2 MOLECULE (PBE, def2-SVP, Hf core potential, grid level 1)
bonds 1.80 angstrom, angle 107 deg, 28 electrons, 60 basis functions
total energy -5394.5266 eV
force on O: fixed coefficients -0.0279, -dE/dr -0.0288, analytic -0.0301 eV/A
k = 37.926, k_frozen = 75.412, Dk = 37.486 eV/A^2
harmonic estimate of relaxed bond 1.7993 angstrom
lag 0.020 A: dE = 7.4795e-03 eV, dF = -7.4160e-01 eV/A, Dk d^2/2 = 7.4972e-03 eV, Dk d = 7.4972e-01 eV/A
lag 0.010 A: dE = 1.8720e-03 eV, dF = -3.7283e-01 eV/A, Dk d^2/2 = 1.8743e-03 eV, Dk d = 3.7486e-01 eV/A
lag 0.005 A: dE = 4.6827e-04 eV, dF = -1.8692e-01 eV/A, Dk d^2/2 = 4.6857e-04 eV, Dk d = 1.8743e-01 eV/A
smallest lag: |dF| / bound = 0.9976
real SCF run: cycle, energy error eV, last energy change eV, |force error| eV/A, bound eV/A
   5  1.221e-01  8.796e-01  2.522e-01  3.026e+00
   6  4.303e-02  7.908e-02  1.378e-01  1.796e+00
   7  7.706e-03  3.532e-02  7.487e-02  7.601e-01
   8  4.345e-03  3.361e-03  8.063e-03  5.708e-01
   9  2.439e-05  4.321e-03  4.548e-03  4.276e-02
energy error that guarantees 0.01 eV/A: 1.334e-06 eV
energy error that guarantees 0.001 eV/A: 1.334e-08 eV
energy error 1e-05 eV: worst force error 0.0274 eV/A, bond shift 0.00072 A
ROUGH CRYSTAL ESTIMATE: k_soft 2.0 eV/A^2, effective charge 2.5 e, volume 33.0 A^3
O shift 0.01369 A, polarization error 1.662 uC/cm2, energy excess 1.874e-04 eV
neglected, functional: LDA-PBE force -0.6552 eV/A, bond shift -0.0173 A
neglected, O motion at 300 K along the bond: rms 0.0370 A
```
